**Effective work function of a gate buffered by doubly charged oxygen vacancies**

The program tests the law $d\Phi/d\ln p=(kT/4)\,u\tan u/(1+u\tan u)$, with $u/\cos u=\sqrt{K/2}$ and $K=4e^2n_0t^2/(\varepsilon kT)$. Here $\Phi$ is the effective work function, $p$ the oxygen pressure, $T$ the anneal temperature, $n_0$ the vacancy density at the gate plane, $t$ the oxide thickness and $\varepsilon$ its permittivity. It asserts that the band bending and the slope agree with a numerical solution of Poisson's equation at five values of $K$, and that the slope exceeds 99% of $kT/4$ at $K=10^5$. It also asserts agreement with direct minimisation of the free energy of a layered film, and checks the rotational factor of O₂ against an explicit sum. For the correlation estimate, it asserts the uncorrelated limit and the consistency of pressure with chemical potential. For 4 nm of HfO₂ with rough typical parameters at 1300 K, the output shows a rise of 56 meV per tenfold pressure increase from $10^{-24}$ Torr, which is 87% of the ideal law. It also sizes the effects of charge correlation, a connected silicon channel and an error in the formation energy.

## Verification by program

```python
"""Oxygen pressure and the effective work function (EWF) of a metal gate.

Result under test: doubly charged oxygen vacancies in an oxide film, in
equilibrium with oxygen at pressure p and with electrons in the gate, give
    d(EWF)/d(ln p) = (kT/4) * u tan(u) / (1 + u tan(u)),
    u / cos(u) = sqrt(K/2),   K = 4 e^2 n0 t^2 / (eps kT),
which tends to kT/4 when K is large (buffered gate).
n0: vacancy density at the gate plane, proportional to p^(-1/2)
t: film thickness; eps: permittivity; y = 2*(band bending)/kT
Energies in eV, lengths in nm, densities in nm^-3 unless a label says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize

# Rough typical inputs for a p-type metal on HfO2
T = 1300.0              # anneal temperature, K
thickness = 4.0         # oxide thickness, nm
eps_r = 25.0            # relative permittivity
site_density = 55.0     # oxygen sites per nm^3
G_solid = 5.5           # vacancy formation free energy without the O2 part, eV
phi0 = 5.0              # EWF without vacancies, eV
p1, p2 = 1e-24, 1e-23   # oxygen pressures (labels of chemical potential), Torr
level_depth = 4.2       # vacancy electron level below vacuum, eV
affinity = 2.5          # oxide electron affinity, eV
phi_si = 4.6            # silicon work function at the anneal, eV
t_il, eps_il = 1.0, 3.9  # SiO2 interlayer thickness (nm) and permittivity
bond, wavenumber = 0.12e-9, 1600.0  # O2 bond length (m), vibration (cm^-1)
E_sio2 = -9.4           # energy of Si + O2 -> SiO2, eV per O2
hw_solid = 0.05         # vibration quantum of oxygen in a solid, eV

kT = sc.k * T / sc.e
e2_eps0 = sc.e / sc.epsilon_0 * 1e9            # e^2/eps0 in eV nm
b = 4 * e2_eps0 / (eps_r * kT)                 # nm
torr = sc.atm / 760

# Ideal O2 gas; energy zero is the molecule in its ground state
m_O = 15.999 * sc.atomic_mass
theta_rot = sc.hbar**2 / (2 * (m_O / 2) * bond**2 * sc.k)
theta_vib = sc.h * sc.c * wavenumber * 100 / sc.k


def mu_O2(p_torr):
    wavelength = sc.h / np.sqrt(2 * np.pi * 2 * m_O * sc.k * T)
    q_trans = sc.k * T / (p_torr * torr * wavelength**3)
    q_inner = 3 * T / (2 * theta_rot) / (1 - np.exp(-theta_vib / T))
    return -kT * np.log(q_trans * q_inner)


def gate_density(p_torr, extra=0.0):
    g = G_solid + extra + 0.5 * mu_O2(p_torr)
    return site_density * np.exp(-g / kT)


def u_of(K):
    r = np.sqrt(K / 2)
    return brentq(lambda u: u - r * np.cos(u), 0.0, np.pi / 2)


def bending(K):
    """Formula for y at the far plane."""
    return -np.log1p(-np.sin(u_of(K))**2)


def share(K):
    """Local slope divided by kT/4."""
    a = u_of(K) * np.tan(u_of(K))
    return a / (1 + a)


def solve_film(K, grounded=False):
    """Numerical Poisson solution; returns y and dy/d(x/t) at the far plane."""
    ratio = t_il * eps_r / eps_il / thickness
    drive = 2 * (phi0 - phi_si) / kT

    def rhs(x, Y):
        return np.vstack((Y[1], -K * np.exp(-Y[0])))

    def ends(Ya, Yb):
        far = Yb[0] + ratio * Yb[1] - drive if grounded else Yb[1]
        return np.array([Ya[0], far])

    x = np.concatenate(([0.0], np.geomspace(1e-5, 1.0, 300)))
    k = np.sqrt(K / 2)
    guess = np.vstack((2 * np.log(1 + k * x), 2 * k / (1 + k * x)))
    sol = solve_bvp(rhs, ends, x, guess, tol=1e-7, max_nodes=20000)
    assert sol.status == 0
    return sol.y[0, -1], sol.y[1, -1]


# Test: profile formula and slope against the numerical Poisson solution
step = 0.05
for K in (0.5, 5.0, 60.0, 1e3, 1e5):
    assert abs(solve_film(K)[0] - bending(K)) < 1e-4
    up = solve_film(K * np.exp(step))[0]
    down = solve_film(K * np.exp(-step))[0]
    slope = (up - down) / (2 * step)
    assert abs(slope - share(K)) < 1e-3
assert slope > 0.99     # strongly buffered film reaches kT/4

# Test: classical rotation factor against the sum over allowed odd levels
J = np.arange(1, 400, 2)
rot_sum = np.sum((2 * J + 1) * np.exp(-J * (J + 1) * theta_rot / T))
assert abs(rot_sum / (T / (2 * theta_rot)) - 1) < 2e-3


def minimised_step(p_torr, layers=60):
    """EWF lowering from minimising the free energy of a layered film."""
    dx = thickness / layers
    x = (np.arange(layers) + 0.5) * dx
    M = b * np.minimum.outer(x, x)
    g = (G_solid + 0.5 * mu_O2(p_torr)) / kT
    sites = site_density * dx

    def energy(a):
        N = np.exp(a)
        return np.sum(N * (a - np.log(sites) - 1 + g)) + 0.5 * N @ M @ N

    def gradient(a):
        N = np.exp(a)
        return N * (a - np.log(sites) + g + M @ N)

    start = np.full(layers, np.log(0.05 * dx))
    best = minimize(energy, start, jac=gradient, method="BFGS",
                    options={"gtol": 1e-9, "maxiter": 5000})
    return 0.5 * kT * b * np.sum(np.exp(best.x) * x)


n1, n2 = gate_density(p1), gate_density(p2)
K1, K2 = b * n1 * thickness**2, b * n2 * thickness**2
d1, d2 = 0.5 * kT * bending(K1), 0.5 * kT * bending(K2)
min1, min2 = minimised_step(p1), minimised_step(p2)
assert abs(min1 / d1 - 1) < 0.01 and abs(min2 / d2 - 1) < 0.01
rise = d1 - d2
ideal = 0.25 * kT * np.log(p2 / p1)
assert abs((min1 - min2) / rise - 1) < 0.03
u1, u2 = u_of(K1), u_of(K2)
nt1, nt2 = n1 * np.cos(u1)**2, n2 * np.cos(u2)**2
ceiling = np.pi**2 / (2 * b * thickness**2)
field1 = kT * u1 * np.tan(u1) / thickness      # V/nm
sheet1 = field1 * eps_r / (2 * e2_eps0)        # nm^-2
K_half = brentq(lambda K: share(K) - 0.5, 0.1, 100)
p_half = p1 * (K1 / K_half)**2
assert abs(b * gate_density(p_half) * thickness**2 / K_half - 1) < 1e-6

# Correlation of discrete charges: Debye-Hueckel-plus-hole theory, local density
bjerrum = b / (4 * np.pi)


def omega(n):
    return (1 + 3 * bjerrum * np.sqrt(b * n))**(1 / 3)


def stiffness(n, on):
    """d(chemical potential/kT)/d(ln n)."""
    w = omega(n)
    return 1 - on * ((w**2 - 1) / 12 + (w**3 - 1) / (36 * w))


def pressure(n, on):
    return n * (1 - on * (omega(n)**2 - 1) / 12)


def potential_gap(n_low, n_high, on):
    return quad(lambda s: stiffness(np.exp(s), on),
                np.log(n_low), np.log(n_high))[0]


def far_bending(n_gate, on):
    def excess(log_nt):
        nt = np.exp(log_nt)

        def f(w):
            n = nt * np.exp(w * w)
            dP = pressure(n, on) - pressure(nt, on)
            return stiffness(n, on) * 2 * w / np.sqrt(2 * b * dP)
        top = np.sqrt(np.log(n_gate / nt))
        return quad(f, 1e-5, top, epsabs=1e-7, epsrel=1e-7)[0] - thickness
    log_nt = brentq(excess, np.log(n_gate * 1e-4), np.log(n_gate * 0.999))
    return potential_gap(np.exp(log_nt), n_gate, on)


assert abs(far_bending(n1, 0) - bending(K1)) < 1e-3
h = 1e-4   # pressure and chemical potential must obey Gibbs-Duhem
dP_dn = (pressure(n1 * (1 + h), 1) - pressure(n1 * (1 - h), 1)) / (2 * h * n1)
assert abs(dP_dn - stiffness(n1, 1)) < 1e-5
assert stiffness(n1, 1) > 0
half_log = 0.5 * np.log(p2 / p1)
n2_corr = brentq(lambda n: potential_gap(n, n1, 1) - half_log, n1 * 1e-4, n1)
rise_corr = 0.5 * kT * (far_bending(n1, 1) - far_bending(n2_corr, 1))

# Silicon electrically connected during the anneal, charge read at flat band
ya, sa = solve_film(K1, grounded=True)
yb, sb = solve_film(K2, grounded=True)
rise_grounded = 0.5 * kT * ((ya - sa) - (yb - sb))

# Other neglected effects
single = 2 * np.exp(-(phi0 - d1 - level_depth) / kT)
lam_e = sc.h / np.sqrt(2 * np.pi * sc.m_e * sc.k * T)
n_cond = 2 / lam_e**3 * np.exp(-(phi0 - d1 - affinity) / kT) * 1e-6
F_vib = 3 * kT * np.log(1 - np.exp(-hw_solid / kT))
p_si = np.exp((E_sio2 + 2 * F_vib - mu_O2(1.0)) / kT)
shift = 0.3
K1s = b * gate_density(p1, shift) * thickness**2
K2s = b * gate_density(p2, shift) * thickness**2
rise_s = 0.5 * kT * (bending(K1s) - bending(K2s))
K_air = b * gate_density(1.0) * thickness**2

print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Oxide thickness: {thickness:.1f} nm; permittivity: {eps_r:.0f}")
print(f"Oxygen site density: {site_density:.0f} nm^-3")
print(f"Formation free energy, solid part: {G_solid:.2f} eV")
print(f"EWF without vacancies: {phi0:.2f} eV")
print(f"Pressures p1, p2: {p1:.0e}, {p2:.0e} Torr")
print(f"O2 bond length: {bond*1e9:.2f} nm; vibration: {wavenumber:.0f} cm^-1")
print(f"Half O2 chemical potential at p1: {0.5*mu_O2(p1):.4f} eV")
print(f"Half O2 chemical potential at p2: {0.5*mu_O2(p2):.4f} eV")
print(f"Length b = 4e^2/(eps kT): {b:.3f} nm")
print(f"Gate-plane density at p1, p2: {n1:.4f}, {n2:.4f} nm^-3")
print(f"K at p1, p2: {K1:.2f}, {K2:.2f}")
print(f"u at p1, p2: {u1:.4f}, {u2:.4f}")
print(f"Far-plane density at p1, p2: {nt1:.5f}, {nt2:.5f} nm^-3")
print(f"Ceiling of far-plane density: {ceiling:.5f} nm^-3")
print(f"EWF lowering at p1, p2: {d1:.4f}, {d2:.4f} eV")
print(f"Same by free-energy minimum: {min1:.4f}, {min2:.4f} eV")
print(f"EWF at p1, p2: {phi0-d1:.4f}, {phi0-d2:.4f} eV")
print(f"EWF rise from p1 to p2: {rise:.4f} eV = {rise*1e3:.1f} meV")
print(f"Ideal rise (kT/4) ln(p2/p1): {ideal:.4f} eV")
print(f"Rise / ideal rise: {rise/ideal:.3f}")
print(f"Far-density term (kT/2) ln ratio: {0.5*kT*np.log(nt2/nt1):.4f} eV")
print(f"Local slope/(kT/4) at p1, p2: {share(K1):.3f}, {share(K2):.3f}")
print(f"Numerical slope/(kT/4) at K = 1e5: {slope:.4f}")
print(f"Half-buffered K: {K_half:.3f}; pressure: {p_half:.2e} Torr")
print(f"Field at gate, p1: {field1*10:.2f} MV/cm")
print(f"Vacancies per area, p1: {sheet1*1e14:.2e} cm^-2")
print(f"Site occupation at gate, p1: {n1/site_density:.4f}")
print(f"Literal O2 molecules at p1: {p1*torr/(sc.k*T):.2e} per m^3")
print(f"Inputs for Si/SiO2: {E_sio2:.1f} eV per O2, {hw_solid:.2f} eV quantum")
print(f"Rough Si/SiO2 oxygen pressure: {p_si:.1e} Torr")
print(f"EWF lowering at 1 Torr: {0.5*kT*bending(K_air):.1e} eV")
print(f"Slope/(kT/4) at 1 Torr: {share(K_air):.1e}")
print(f"Bjerrum length of V2+: {bjerrum:.3f} nm")
print(f"Rise with charge correlation: {rise_corr:.4f} eV")
print(f"Correlated rise / ideal rise: {rise_corr/ideal:.3f}")
print(f"Si work function: {phi_si:.1f} eV; interlayer: {t_il:.1f} nm, "
      f"permittivity {eps_il:.1f}")
print(f"Rise with connected silicon: {rise_grounded:.4f} eV")
print(f"Connected-silicon rise / ideal: {rise_grounded/ideal:.3f}")
print(f"Vacancy level depth: {level_depth:.1f} eV; affinity: {affinity:.1f} eV")
print(f"V+ to V2+ ratio at far plane, p1: {single:.1e}")
print(f"Conduction electrons at far plane, p1: {n_cond:.1e} cm^-3")
print(f"Formation energy raised by {shift:.1f} eV: rise {rise_s:.4f} eV")
print(f"That rise / ideal rise: {rise_s/ideal:.3f}")
print("PASS")
```

It prints:

```
Temperature: 1300 K; kT = 0.11203 eV
Oxide thickness: 4.0 nm; permittivity: 25
Oxygen site density: 55 nm^-3
Formation free energy, solid part: 5.50 eV
EWF without vacancies: 5.00 eV
Pressures p1, p2: 1e-24, 1e-23 Torr
O2 bond length: 0.12 nm; vibration: 1600 cm^-1
Half O2 chemical potential at p1: -4.9499 eV
Half O2 chemical potential at p2: -4.8210 eV
Length b = 4e^2/(eps kT): 25.844 nm
Gate-plane density at p1, p2: 0.4054, 0.1282 nm^-3
K at p1, p2: 167.66, 53.02
u at p1, p2: 1.4156, 1.3129
Far-plane density at p1, p2: 0.00969, 0.00834 nm^-3
Ceiling of far-plane density: 0.01193 nm^-3
EWF lowering at p1, p2: 0.2091, 0.1531 eV
Same by free-energy minimum: 0.2091, 0.1531 eV
EWF at p1, p2: 4.7909, 4.8469 eV
EWF rise from p1 to p2: 0.0561 eV = 56.1 meV
Ideal rise (kT/4) ln(p2/p1): 0.0645 eV
Rise / ideal rise: 0.869
Far-density term (kT/2) ln ratio: -0.0084 eV
Local slope/(kT/4) at p1, p2: 0.900, 0.833
Numerical slope/(kT/4) at K = 1e5: 0.9955
Half-buffered K: 3.480; pressure: 2.32e-21 Torr
Field at gate, p1: 2.53 MV/cm
Vacancies per area, p1: 1.75e+13 cm^-2
Site occupation at gate, p1: 0.0074
Literal O2 molecules at p1: 7.43e-03 per m^3
Inputs for Si/SiO2: -9.4 eV per O2, 0.05 eV quantum
Rough Si/SiO2 oxygen pressure: 1.9e-25 Torr
EWF lowering at 1 Torr: 4.7e-12 eV
Slope/(kT/4) at 1 Torr: 8.4e-11
Bjerrum length of V2+: 2.057 nm
Rise with charge correlation: 0.0524 eV
Correlated rise / ideal rise: 0.813
Si work function: 4.6 eV; interlayer: 1.0 nm, permittivity 3.9
Rise with connected silicon: 0.0618 eV
Connected-silicon rise / ideal: 0.958
Vacancy level depth: 4.2 eV; affinity: 2.5 eV
V+ to V2+ ratio at far plane, p1: 1.0e-02
Conduction electrons at far plane, p1: 3.0e+11 cm^-3
Formation energy raised by 0.3 eV: rise 0.0386 eV
That rise / ideal rise: 0.598
PASS
```
